# One localized initial vector for PAW core excitation, and its energy range

## Form of the answer

The dipole operator $D=z$ is a length, so a core-excitation matrix element $M_f=\langle\psi_f|D|\phi_c\rangle$ between normalized states is a length as well. For an s core state, $z=r\cos\theta$ fixes the angular part:

$$\cos\theta\,Y_{00}=\sqrt{\tfrac{4\pi}{3}}\,Y_{10}\,\frac{1}{\sqrt{4\pi}}=\frac{1}{\sqrt3}\,Y_{10}.$$

Hence $D\phi_c$ is a pure $l=1$, $m=0$ function, and no other channel of the final state contributes.

A second argument fixes the algebraic form. In the projector augmented-wave (PAW) method the true state is a linear image of a smooth one, $\psi_f=T\tilde\psi_f$. Therefore

$$M_f=\langle T\tilde\psi_f|D\phi_c\rangle=\langle\tilde\psi_f|T^\dagger D\phi_c\rangle .$$

One vector, independent of $f$, serves all final states. It remains to find its form, and the conditions under which it can be replaced by a short sum over projectors.

Hartree atomic units are used. The states are those of a one-particle Hamiltonian $H$. If the final states feel a core hole, $H$ and the partial waves below belong to that final-state potential.

## The initial vector

Inside a sphere $r<r_c$ choose true partial waves $\phi_i$, smooth partners $\tilde\phi_i$ and projectors $p_i$, with

$$T=1+\sum_i\big(|\phi_i\rangle-|\tilde\phi_i\rangle\big)\langle p_i|,\qquad \langle p_i|\tilde\phi_j\rangle=\delta_{ij}.$$

Both $p_i$ and $\phi_i-\tilde\phi_i$ vanish outside the sphere. Taking the adjoint gives

$$T^\dagger D\phi_c=D\phi_c+\sum_i|p_i\rangle\langle\phi_i|D\phi_c\rangle-\sum_i|p_i\rangle\langle\tilde\phi_i|D\phi_c\rangle. \tag{1}$$

The integrals in the sums run over the sphere, since the difference of the two waves is zero beyond it.

Equation (1) is inconvenient on a coarse grid or in a small plane-wave basis, because its first term varies on the scale of the core. Project (1) on $\tilde\psi_f$ and collect the first and third terms:

$$M_f=\sum_i\langle\tilde\psi_f|p_i\rangle\langle\phi_i|D\phi_c\rangle+\Big\langle\tilde\psi_f-\sum_i\tilde\phi_i\langle p_i|\tilde\psi_f\rangle\Big|D\phi_c\Big\rangle. \tag{2}$$

The last term vanishes under two conditions:

1. The core state is confined to the sphere, so that the region $r>r_c$ gives nothing.
2. The smooth waves are complete for this state: $\sum_i\tilde\phi_i\langle p_i|\tilde\psi_f\rangle=\tilde\psi_f$ for $r<r_c$.

Then

$$M_f=\langle\tilde\psi_f|b\rangle,\qquad |b\rangle=\sum_i|p_i\rangle d_i,\qquad d_i=\langle\phi_i|D\phi_c\rangle . \tag{3}$$

The vector $b$ is zero outside the sphere and as smooth as the projectors. How much smoother than $D\phi_c$ this is depends on the set of waves. In the example below, the share of the squared norm of $b$ above the wave number 6 bohr$^{-1}$ rises from 0.17 with one wave to 0.73 with five, the same share as for $D\phi_c$. Above 16 bohr$^{-1}$ the five-wave share is 0.001, against 0.05 for $D\phi_c$. The core-scale structure has been absorbed into the numbers $d_i$, which are computed once on a radial grid. With each function written as $u(r)Y_{lm}/r$, and $u_c$ for the core,

$$d_i=\frac{1}{\sqrt3}\int_0^{r_c}u_i(r)\,r\,u_c(r)\,dr .$$

The volume element $r^2$ cancels the two factors $1/r$, and the remaining $r$ comes from $D$.

## The spectrum from one linear solve

The smooth states obey a generalized eigenproblem, obtained by inserting $\psi_f=T\tilde\psi_f$ into $H\psi_f=E_f\psi_f$ and multiplying by $T^\dagger$:

$$\tilde H\tilde\psi_f=E_fS\tilde\psi_f,\quad \tilde H=T^\dagger HT,\quad S=T^\dagger T,\quad \langle\tilde\psi_f|S|\tilde\psi_g\rangle=\delta_{fg}.$$

The last relation is the orthonormality of the true states. To sum over final states, solve $(zS-\tilde H)x=b$ for complex $z$. In a finite basis with positive definite $S$ the $\tilde\psi_f$ form a complete set, so write $x=\sum_fc_f\tilde\psi_f$. Then

$$\sum_fc_f(z-E_f)S\tilde\psi_f=b .$$

Multiplication by $\langle\tilde\psi_g|$ leaves one term, $c_g(z-E_g)=\langle\tilde\psi_g|b\rangle$. Thus

$$\langle b|x\rangle=\sum_f\frac{|\langle\tilde\psi_f|b\rangle|^2}{z-E_f}.$$

Set $z=E+i\gamma$ with $\gamma>0$. Since $\mathrm{Im}\,(E-E_f+i\gamma)^{-1}=-\gamma/[(E-E_f)^2+\gamma^2]$,

$$A(E)\equiv-\frac1\pi\,\mathrm{Im}\,\langle b|x\rangle=\sum_f|\langle\tilde\psi_f|b\rangle|^2\,\frac{\gamma/\pi}{(E-E_f)^2+\gamma^2}. \tag{4}$$

This is the sense in which $b$ acts as an initial state: one linear solve per energy replaces the calculation of all final states.

In a basis $\chi_\mu$ the right-hand side has components $b_\mu=\sum_i\langle\chi_\mu|p_i\rangle d_i$, and the matrix is $(E+i\gamma)S_{\mu\nu}-\tilde H_{\mu\nu}$. The overlap $S$ must be kept. A scheme that needs an ordinary Hermitian problem can use

$$(zS-\tilde H)^{-1}=S^{-1/2}\big(z-S^{-1/2}\tilde HS^{-1/2}\big)^{-1}S^{-1/2},$$

so that its starting vector is $S^{-1/2}b$, not $b$.

The sum in (4) includes occupied states. For absorption their terms must be subtracted. In the example below all p states are taken as empty.

## What a finite set of partial waves computes

With $N$ partial waves, (3) is an approximation. Its content follows from the coefficients $c_i=\langle p_i|\tilde\psi\rangle$. Project $\psi=T\tilde\psi$ on $p_i$ and define $A_{ij}=\langle p_i|\phi_j\rangle$:

$$\langle p_i|\psi\rangle=c_i+\sum_j(A_{ij}-\delta_{ij})c_j=\sum_jA_{ij}c_j .$$

If $A$ is invertible, $c_i=\sum_j(A^{-1})_{ij}\langle p_j|\psi\rangle$. The one-term formula then becomes

$$\sum_ic_i^*d_i=\Big\langle\sum_ic_i\phi_i\Big|D\phi_c\Big\rangle=\langle\Pi\psi|D\phi_c\rangle,\qquad \Pi=\sum_{ij}|\phi_i\rangle(A^{-1})_{ij}\langle p_j| . \tag{5}$$

Because $\Pi\phi_k=\sum_{ij}\phi_i(A^{-1})_{ij}A_{jk}=\phi_k$, the operator $\Pi$ is a projection, in general an oblique one, on the span of the true partial waves. The one-term formula is thus the matrix element of the projected true state. What it loses is $(1-\Pi)\psi$.

An invertible $A$ is also needed for the transformation itself. Suppose $Ac=0$ with $c\neq0$, and take $\tilde\psi=-\sum_i(\phi_i-\tilde\phi_i)c_i$. Then $\langle p_i|\tilde\psi\rangle=-(Ac-c)_i=c_i$, so $T\tilde\psi=0$ and $S$ is singular. A very small eigenvalue of $S$ is therefore a warning about the chosen waves.

## Dependence on the final energy

In a spherical potential $v(r)$ the $l=1$ part of a final state is, inside the sphere, a multiple of the regular solution $u(r;E)$ of

$$u''=2\Big[\frac1{r^2}+v(r)-E\Big]u,\qquad u/r^2\to1\ \text{ for } r\to0 . \tag{6}$$

The multiple cancels in the ratio of approximate to true element. With a confined core this ratio depends on the final state through its energy alone:

$$q(E)=\frac{\int_0^{r_c}(\Pi u)\,r\,u_c\,dr}{\int_0^{r_c}u\,r\,u_c\,dr}. \tag{7}$$

Let $\phi_i$ be the solution at reference energy $e_i$, all $e_i$ being different. Since (6) is linear in $E$ and the behaviour at the origin is fixed, $u$ is analytic in $E$. Let $L_i(E)$ be the Lagrange polynomials, equal to one at $e_i$ and zero at the other references. The difference $u(r;E)-\sum_iL_i(E)u(r;e_i)$ vanishes at each $e_i$, so it contains each factor $E-e_i$:

$$u(r;E)=\sum_{i=1}^NL_i(E)\,u(r;e_i)+w_N(r;E)\prod_{i=1}^N(E-e_i),$$

with $w_N$ analytic in $E$. The operator $\Pi-1$ removes the sum. Hence

$$q(E)-1=K_N(E)\prod_{i=1}^N(E-e_i),\qquad K_N=\frac{\int_0^{r_c}[(\Pi-1)w_N]\,r\,u_c\,dr}{\int_0^{r_c}u\,r\,u_c\,dr}. \tag{8}$$

The error vanishes at the references. Beyond the highest one, every factor of the product grows with $E$.

The physical reason is the changing shape of the wave. Let $g=\partial u/\partial E$. Differentiating (6) gives $g''=2[1/r^2+v-E]g-2u$, so

$$(u'g-ug')'=u''g-ug''=2u^2 .$$

Integrate from the origin, where the bracket vanishes, to a node $r_0$, where $u=0$. This gives $u'(r_0)g(r_0)=2\int_0^{r_0}u^2dr$. The node moves with energy as

$$\frac{dr_0}{dE}=-\frac{g(r_0)}{u'(r_0)}=-\frac{2\int_0^{r_0}u^2dr}{[u'(r_0)]^2}<0 .$$

Nodes move inward as $E$ rises, and new ones enter through $r_c$. A single partial wave cannot follow this change, and $N$ waves have $N-1$ free ratios with which to do so. The coefficients $c_i$ are determined by overlaps over the whole sphere. When the shape does not fit, they give in general a wrong amplitude near the nucleus, where the core is. A further partial wave at a higher energy supplies a missing shape and adds a zero to (8).

## Worked example

The model potential is $v(r)=-Z e^{-r/\lambda}/r$ with $Z=10$ and $\lambda=0.5$ bohr. The sphere radius is $r_c=1.5$ bohr, and the states vanish at 12 bohr. The radial equation was diagonalized in polynomial finite elements with Gauss–Lobatto nodes: four elements, 32 nodes each.

The 1s level lies at $-32.681$ hartree and the lowest p level at $-0.410$ hartree. The first excitation energy is

$$-0.410-(-32.681)=32.271\ \text{hartree}=878.1\ \text{eV}.$$

The core charge outside the sphere is $6\times10^{-10}$ electron, so confinement holds well here.

The references are $0,4,8,12,16$ hartree, and the first one, two, three or all five waves are used. Each smooth radial function is a sum of $r^2,r^4,\dots,r^{14}$. It matches the true one in value and slope at $r_c$ and is otherwise its least-squares fit. The projectors are the combinations of $(1-r^2/r_c^2)^2\tilde u_i$ that satisfy the duality condition. With five waves the smallest eigenvalue of $S$ is 0.73.

Matrix elements from the generalized eigenproblem, in bohr, compare with the all-electron ones as follows.

| $E_f$ (hartree) | true | 1 wave | 2 waves | 3 waves | 5 waves |
|---|---|---|---|---|---|
| $-0.410$ | 0.05473 | 0.05724 | 0.05404 | 0.05487 | 0.05473 |
| 5.595 | 0.01799 | 0.00868 | 0.01709 | 0.01805 | 0.01800 |
| 9.718 | 0.01717 | 0.00399 | 0.01270 | 0.01695 | 0.01717 |

The relative error $q-1$, evaluated from (7) at fixed energies, is in percent:

| $E$ (hartree) | 1 wave | 2 waves | 3 waves | 5 waves |
|---|---|---|---|---|
| 2 | $-20.9$ | 2.57 | $-0.398$ | $-0.015$ |
| 6 | $-54.7$ | $-6.63$ | 0.363 | 0.006 |
| 10 | $-78.1$ | $-27.8$ | $-1.61$ | $-0.006$ |
| 20 | $-103.7$ | $-87.0$ | $-34.5$ | $-0.398$ |

An error below $-100$ percent means that the element has the wrong sign. Equation (7) leaves out the part of the true element that comes from $r>r_c$. For the box states below 12 hartree this shifts the ratio by up to 0.03 percent, which is more than the five-wave entries at 2, 6 and 10 hartree. The shift oscillates with energy. It exceeds the five-wave error for the states near 2 and 10 hartree, and it passes through zero near 5.6 hartree.

The product in (8) accounts for most of the variation. For three waves it is $2(-2)(-6)=24$ at 2 hartree, $6\cdot2(-2)=-24$ at 6, $10\cdot6\cdot2=120$ at 10 and $20\cdot16\cdot12=3840$ at 20, in hartree³. Dividing the errors by these values gives $K_3=-0.017,\,-0.015,\,-0.013,\,-0.009$ percent per hartree³. The error grows by a factor of almost 90 between 2 and 20 hartree, while $K_3$ falls by about half.

The true p wave has one node inside the sphere at 0 hartree, two at 10 and three at 20. The lost part $(1-\Pi)u$ was measured relative to $u$, in the norm with weight $(1-r^2/r_c^2)^2$. Its largest value on a grid from 0 to 12 hartree is 99, 65, 10 and 0.04 percent for one, two, three and five waves.

Scanning upward from zero in steps of 0.05 hartree, the error of the element stays below 5 percent up to:

- 0.45 hartree (12 eV) with one wave;
- 5.55 hartree (151 eV) with two;
- 12.05 hartree (328 eV) with three;
- 26.9 hartree (732 eV) with five.

These are final-state energies above the potential zero, not photon energies. They belong to this potential, sphere and choice of references.

### Spectrum

With $\gamma=0.5$ hartree, the all-electron sum gives $A=2.469\times10^{-4}$ bohr²/hartree at 10 hartree. The single-vector solve gives, in the same unit, $0.218$, $1.374$, $2.377$ and $2.466$ times $10^{-4}$ for the four sets. The levels near 10 hartree lie about 1.2 hartree apart, more than $2\gamma$, so these values belong to the 12-bohr box. A 13-bohr box gives $2.31\times10^{-4}$ for the all-electron sum and a three-wave error of $-4.1$ percent. The three-wave error is $2.377/2.469-1=-3.7$ percent, although $q^2-1$ at 10 hartree is $0.984^2-1=-3.2$ percent. The two differ because each state enters (4) with its own factor $q(E_f)^2$, and the Lorentzian wings mix energies. The spectrum therefore keeps an error even at the highest reference, where $q=1$, because the states above it contribute through the wings. With references 0, 4 and 8 hartree the error at 8 hartree is $-0.9$ percent, and an additional wave at 12 hartree reduces it to $-0.2$ percent.

### A misleading agreement

At 9.718 hartree with one wave, the smooth part alone, $\langle\tilde\psi_f|D\phi_c\rangle$, is 0.01687 bohr. That is within 2 percent of the true 0.01717, while the one-term formula gives 0.00399.

Equation (1) explains this. The difference between the true element and the smooth part is $c_1^*(d_1-\tilde d_1)$, with $\tilde d_1=\langle\tilde\phi_1|D\phi_c\rangle$ taken over the sphere. The one-term element is $c_1^*d_1$, so their ratio is the same for every state. The lowest state, whose smooth part is 0.05040 bohr, gives $(0.05473-0.05040)/0.05724=0.076$. At 9.718 hartree the difference must then be $0.076\times0.00399=0.0003$ bohr, as found.

The relative gap is thus 0.076 times the ratio of one-term to true element, here $0.076\times0.00399/0.01717=1.8$ percent. The first factor is small because the fitted smooth wave has nearly the same dipole integral as the true one. The second is small because the one-term formula fails at this energy. Inside the sphere $\tilde\psi=\psi-c_1(\phi_1-\tilde\phi_1)=(1-\Pi)\psi+c_1\tilde\phi_1$, so the lost part of the true wave, which supplies about three quarters of the element here, stays in the smooth state without being smoothed. With five waves the smooth part is 0.01446 bohr, 16 percent below the true value, and the one-term formula is accurate.

## Limits in an implementation

The error law (8) assumes $\tilde H=T^\dagger HT$ in full and partial waves that solve (6) in the potential of the final states. A PAW code that approximates $\tilde H$ by separate one-centre terms also changes $\tilde\psi_f$ and $E_f$ when the partial waves are incomplete. That error is additional and is not contained in the figures above.

If the core state reaches beyond the sphere, (3) omits the outer part of the integral in (2), and adding partial waves does not restore it. For a compact core, the practical test of (3) is to add a partial wave above the highest energy of interest and see whether the spectrum changes.
